# The Bloch Operator, the Wigner-Eisenbud Expansion and Matching to the K-Matrix: a numerical check

```python
# Result under test (hartree atomic units, reduced mass 1), coupled radial channels:
#   H = -1/2 d2/dr2 + l(l+1)/(2r^2) + eps + V(r),  D u = a u'(a) - b u(a),
#   Bloch operator L = 1/2 delta(r-a)(d/dr - b/a) makes H+L symmetric on [0,a];
#   (H+L)chi_k = E_k chi_k, gamma_k = chi_k(a)/sqrt(2a),
#   u(a) = R D u,  R = sum_k gamma_k gamma_k^T/(E_k-E),
#   K = -(g - R Dg)^-1 (f - R Df), f,g = regular/irregular free waves / sqrt(k),
#   closed channel: R_eff = R_oo + R_oc (1/Lam - R_cc)^-1 R_co, Lam = a h'/h - b.
# Independent road: direct integration of the coupled differential equations.
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.special import eval_jacobi, spherical_jn, spherical_yn, spherical_kn
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10
ls = np.array([0, 1]); eps = np.array([0.0, 0.5])
v11, v22, v12, r0 = -1.0, -2.0, 0.5, 1.5
a, b0, N = 8.0, np.zeros(2), 80
b1, a2 = np.array([1.0, -2.0]), 10.0
Eo, Ec = 0.8, 0.4
xg, wg = np.polynomial.legendre.leggauss(200)

def V(r):
    e = np.exp(-(r / r0) ** 2); c = v12 * r / r0 * e
    return np.array([[v11 * e, c], [c, v22 * e]])

def basis(l, n_b, a, r):
    be = 2 * l + 2; x = 2 * r / a - 1; p = l + 1; out = [[], [], []]
    for n in range(n_b):
        P = eval_jacobi(n, 0.0, float(be), x)
        P1 = (n + be + 1) / a * eval_jacobi(n - 1, 1.0, be + 1.0, x) if n > 0 else 0 * x
        P2 = (n + be + 1) * (n + be + 2) / a ** 2 * eval_jacobi(n - 2, 2.0, be + 2.0, x) if n > 1 else 0 * x
        c = np.sqrt((2 * n + be + 1) / a) / a ** p
        out[0].append(c * r ** p * P)
        out[1].append(c * (p * r ** l * P + r ** p * P1))
        out[2].append(c * (p * l * r ** (l - 1.0) * P + 2 * p * r ** l * P1 + r ** p * P2))
    return [np.array(o) for o in out]

def matrices(a, b, n_b, scale=1.0):
    r = a * (xg + 1) / 2; w = wg * a / 2
    B = [basis(l, n_b, a, r) for l in ls]
    Bs = [basis(l, n_b, a, np.array([a])) for l in ls]
    W = scale * V(r)
    for i in range(2):
        W[i, i] += ls[i] * (ls[i] + 1) / (2 * r ** 2) + eps[i]
    pot = np.block([[(B[i][0] * w * W[i, j]) @ B[j][0].T for j in range(2)] for i in range(2)])
    S = block_diag(*[(B[i][0] * w) @ B[i][0].T for i in range(2)])
    T1 = block_diag(*[(B[i][1] * w) @ B[i][1].T for i in range(2)])
    T2 = block_diag(*[(B[i][0] * w) @ B[i][2].T for i in range(2)])
    val = block_diag(Bs[0][0].T, Bs[1][0].T); der = block_diag(Bs[0][1].T, Bs[1][1].T)
    form = 0.5 * T1 + pot - val.T @ np.diag(b) @ val / (2 * a)
    return dict(S=S, T1=T1, H=-0.5 * T2 + pot, form=form, val=val, der=der)

def poles(a, b, n_b, scale=1.0):
    m = matrices(a, b, n_b, scale)
    Ek, C = eigh(0.5 * (m['form'] + m['form'].T), m['S'])
    chi = m['val'] @ C
    return Ek, chi / np.sqrt(2 * a), a * m['der'] @ C - b[:, None] * chi

def Rsum(P, E, M=None, power=1):
    return (P[1][:, :M] / (P[0][:M] - E) ** power) @ P[1][:, :M].T

def free(E, a, b, n_open, flux=True):
    k = np.sqrt(2 * (E - eps[:n_open])); l = ls[:n_open]; x = k * a
    s = k ** -0.5 if flux else 1.0
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    jd, yd = spherical_jn(l, x, True), spherical_yn(l, x, True)
    f, g = s * x * j, -s * x * y
    return f, g, s * x * (j + x * jd) - b[:n_open] * f, -s * x * (y + x * yd) - b[:n_open] * g

def Lam(E, a, b):
    x = np.sqrt(2 * (eps[1] - E)) * a
    return 1 + x * spherical_kn(1, x, True) / spherical_kn(1, x) - b[1]

def K_from_R(R, E, a, b, flux=True):
    if E < eps[1]:
        R = np.array([[R[0, 0] + R[0, 1] ** 2 / (1 / Lam(E, a, b) - R[1, 1])]])
    f, g, ft, gt = free(E, a, b, len(R), flux)
    return -np.linalg.solve(np.diag(g) - R * gt, np.diag(f) - R * ft)

def Smat(K):
    I = np.eye(len(K)); return (I + 1j * K) @ np.linalg.inv(I - 1j * K)

def ode(E, pts):
    rs = 1e-4
    def rhs(r, y):
        W = V(r) + np.diag(ls * (ls + 1) / (2 * r * r) + eps - E)
        return np.concatenate([y[4:], (2 * W @ y[:4].reshape(2, 2)).ravel()])
    y0 = np.concatenate([np.eye(2).ravel(), np.diag((ls + 1) / rs).ravel()])
    s = solve_ivp(rhs, (rs, pts[-1]), y0, method='DOP853', t_eval=pts, rtol=1e-12, atol=1e-14)
    sc = rs ** (ls + 1.0)
    return s.y[:4].T.reshape(-1, 2, 2) * sc, s.y[4:].T.reshape(-1, 2, 2) * sc

def K_ode(E):
    rr = np.array([11.0, 12.0]); U, _ = ode(E, rr)
    k1 = np.sqrt(2 * E); x = k1 * rr
    c1 = np.linalg.solve(np.c_[np.sin(x), np.cos(x)] / np.sqrt(k1), U[:, 0, :])
    k2 = np.sqrt(2 * abs(E - eps[1])); x = k2 * rr
    if E > eps[1]:
        c2 = np.linalg.solve(np.c_[np.sin(x) / x - np.cos(x), np.cos(x) / x + np.sin(x)] / np.sqrt(k2), U[:, 1, :])
        return np.array([c1[1], c2[1]]) @ np.linalg.inv(np.array([c1[0], c2[0]]))
    c2 = np.linalg.solve(np.c_[np.cosh(x) - np.sinh(x) / x, np.exp(-x) * (1 + 1 / x)], U[:, 1, :])
    t = np.array([c2[0, 1], -c2[0, 0]])
    return np.array([[c1[1] @ t / (c1[0] @ t)]])

def row(z, d=6): return ' '.join(f'{v:.{d}f}' for v in np.ravel(z))
def tri(M): return row([M[0, 0], M[0, 1], M[1, 1]])
err = lambda A, B: float(np.max(np.abs(A - B)))

print(f'l = {ls[0]},{ls[1]}; thresholds = {row(eps,1)} Eh; r0 = {r0} a0; a = {a} a0; basis/channel = {N}')
print(f'v11, v22, v12 = {v11}, {v22}, {v12} Eh; |V22(a)| = {abs(V(a)[1,1]):.1e} Eh')
print(f'1 Eh = {EV:.4f} eV; 1 a0 = {A0:.6f} angstrom')

# Hermiticity: second-derivative matrix elements against the surface terms
m = matrices(a, b1, 8); H, val, der = m['H'], m['val'], m['der']
L = 0.5 * val.T @ (der - b1[:, None] * val / a)
assert err(H - H.T, -0.5 * (val.T @ der - der.T @ val)) < 1e-10 and err(H, H.T) > 0.1
assert err(H + L, (H + L).T) < 1e-10 and err(H + L, m['form']) < 1e-10
print(f'8 functions per channel: max asymmetry H = {err(H,H.T):.4f} Eh, H+L = {err(H+L,(H+L).T):.1e} Eh')
# Surface inequality: largest u(a)^2/[(1/a+1/eta)|u|^2+eta|du|^2] over the basis
m = matrices(a, b0, 30)
for eta in (0.1, 1.0, 10.0):
    q = max(v @ np.linalg.solve((1 / a + 1 / eta) * m['S'] + eta * m['T1'], v) for v in m['val'])
    assert q <= 1 + 1e-9
    print(f'surface inequality, eta = {eta} a0: max ratio = {q:.4f}')

# Poles and amplitudes against shooting
P = poles(a, b0, N); Ek, gam, Dchi = P
rq = a * (xg + 1) / 2; wq = wg * a / 2; pts = np.append(rq, a)
detD = lambda E: np.linalg.det(a * ode(E, np.array([a]))[1][-1])
for k in range(3):
    h = 0.3 * min(np.diff(Ek[:5]))
    Es = brentq(detD, Ek[k] - h, Ek[k] + h, xtol=1e-13)
    U, dU = ode(Es, pts); c = np.linalg.svd(dU[-1])[2][-1]; u = U @ c
    gs = u[-1] / np.sqrt(wq @ (u[:-1] ** 2).sum(1) * 2 * a)
    assert abs(Es - Ek[k]) < 1e-7 and err(np.outer(gs, gs), np.outer(gam[:, k], gam[:, k])) < 1e-6
for k in range(8):
    s = np.sign(gam[0, k])
    print(f'pole {k+1}: E_k = {Ek[k]:.6f} Eh, gamma = {row(s*gam[:,k])} Eh^1/2')
M = 40
assert np.abs(Dchi[:, :M]).max() < 1e-6 and np.abs(Dchi[:, -1]).max() > 1
print(f'max|D chi|: lowest {M} states {np.abs(Dchi[:,:M]).max():.1e}, top state {np.abs(Dchi[:,-1]).max():.1e} a0^-1/2')

# R, dR/dE and the termwise derivative
R = Rsum(P, Eo); U, dU = ode(Eo, pts); Dinv = np.linalg.inv(a * dU[-1])
scale = 1 + np.abs(R).max()
assert err(R, U[-1] @ Dinv) < 1e-7 * scale ** 2
Un = U[:-1] @ Dinv; dR = Rsum(P, Eo, power=2)
assert err(dR, 2 * a * np.einsum('q,qij,qik->jk', wq, Un, Un)) < 1e-6 * np.abs(dR).max()
assert np.linalg.eigvalsh(dR).min() > 0
term = lambda n: (Dchi[:, :n] / (Ek[:n] - Eo)) @ gam[:, :n].T / np.sqrt(2 * a)
assert np.abs(term(M)).max() < 1e-6 and err(term(None), np.eye(2)) < 1e-5
print(f'E = {Eo} Eh = {Eo*EV:.3f} eV; k1, k2 = {row(np.sqrt(2*(Eo-eps)))} 1/a0')
print(f'R11 R12 R22: pole sum {tri(R)}')
print(f'R11 R12 R22: ODE      {tri(U[-1]@Dinv)}')
print(f'dR/dE (11 12 22) = {tri(dR)} 1/Eh')
print(f'termwise D u (11): {M} poles {term(M)[0,0]:.1e}, full basis {term(None)[0,0]:.6f}')

# Tail of the series
tail = R - Rsum(P, Eo, M); est = 2 / (np.pi ** 2 * (M / 2 + ls / 2))
assert np.all(np.abs(np.diag(tail) / est - 1) < 0.05) and abs(tail[0, 1]) < 0.1 * est[0]
e20 = err(Rsum(poles(a, b0, M // 2), Eo), R)
assert e20 < 0.05 * est[0]
print(f'tail after {M} poles (11 12 22) = {tri(tail)}; estimate = {row(est)}')
print(f'error of R, basis of {M//2} per channel (all {M} poles) = {e20:.1e}')
ka = np.sqrt(2 * Eo) * a; n = np.arange(1, 1001)
rem = np.tan(ka) / ka - np.sum(a ** -2 / (((n - 0.5) * np.pi / a) ** 2 / 2 - Eo))
assert abs(rem * 1000 * np.pi ** 2 / 2 - 1) < 1e-4
Rf = Rsum(poles(a, b0, N, 0.0), Eo)
assert abs(Rf[0, 0] - np.tan(ka) / ka) < 1e-7 and np.abs(K_from_R(Rf, Eo, a, b0)).max() < 1e-6
print(f'free s wave: tan(ka)/ka = {np.tan(ka)/ka:.6f}, remainder after 1000 poles = {rem:.4e}')

# K matrix, both channels open
f, g, ft, gt = free(Eo, a, b0, 2)
assert err(ft * g - gt * f, a) < 1e-10
K = K_from_R(R, Eo, a, b0); Ko = K_ode(Eo); S = Smat(K)
ks = (1 + np.abs(K).max()) ** 2
assert err(S, Smat(Ko)) < 1e-6 and err(K, Ko) < 1e-6 * ks and err(K, K.T) < 1e-8 * ks
Ksym = -np.diag(ft / gt) + a * np.linalg.inv(np.diag(g / gt) - R) / np.outer(gt, gt)
assert err(Ksym, Ko) < 1e-6 * ks and err(S @ S.conj().T, np.eye(2)) < 1e-7
Kn = K_from_R(R, Eo, a, b0, flux=False)
assert abs(Kn[0, 1] / Kn[1, 0] - np.sqrt((Eo - eps[1]) / Eo)) < 1e-7
print(f'f = {row(f)}, g = {row(g)} a0^1/2')
print(f'Df = {row(ft)}, Dg = {row(gt)} a0^1/2')
print(f'K11 K12 K21 K22: R-matrix {row(K)}')
print(f'K11 K12 K21 K22: ODE      {row(Ko)}')
print(f'without k^-1/2: K12, K21 = {Kn[0,1]:.6f}, {Kn[1,0]:.6f}')
Kt = K_from_R(Rsum(P, Eo, M), Eo, a, b0); Kc = K_from_R(Rsum(P, Eo, M) + np.diag(est), Eo, a, b0)
assert err(Smat(Kc), S) < 0.2 * err(Smat(Kt), S)
print(f'K (11 12 22), {M} poles: {tri(Kt)}; plus tail estimate: {tri(Kc)}')
sig = np.pi * abs(S[0, 1]) ** 2 / (2 * Eo)
print(f'eigenphases = {row(np.arctan(np.linalg.eigvalsh(0.5*(K+K.T))))} rad')
print(f'|S11|^2 = {abs(S[0,0])**2:.6f}, |S12|^2 = {abs(S[0,1])**2:.6f}')
print(f'sigma(1->2, L=0) = {sig:.5f} a0^2 = {sig*A0**2:.5f} angstrom^2')

# Independence of b and a
Pb, Pa = poles(a, b1, N), poles(a2, b0, N); Rb, Ra = Rsum(Pb, Eo), Rsum(Pa, Eo)
Ri = np.linalg.inv(R)
assert err(np.linalg.inv(Rb), Ri - np.diag(b1)) < 1e-7 * (2 + np.abs(Ri).max()) ** 2
assert err(Smat(K_from_R(Rb, Eo, a, b1)), S) < 1e-6 and err(Smat(K_from_R(Ra, Eo, a2, b0)), S) < 1e-6
assert err(Pb[0][:6], Ek[:6]) > 1e-3 and err(Pa[0][:6], Ek[:6]) > 1e-2
print(f'b = {row(b1,0)}: poles 1-5 = {row(Pb[0][:5],5)} Eh')
print(f'   R = {tri(Rb)}; K = {tri(K_from_R(Rb,Eo,a,b1))}')
print(f'a = {a2} a0: poles 1-5 = {row(Pa[0][:5],5)} Eh')
print(f'   R = {tri(Ra)}; K = {tri(K_from_R(Ra,Eo,a2,b0))}')

# S is smooth through a pole of R
kp = int(np.argmax(Ek > 0.55)); d = 1e-6
Sm, Sp = [Smat(K_from_R(Rsum(P, Ek[kp] + s), Ek[kp] + s, a, b0)) for s in (-d, d)]
assert np.abs(Rsum(P, Ek[kp] + d)).max() > 1e3 and err(Sm, Sp) < 1e-3
assert err(0.5 * (Sm + Sp), Smat(K_ode(Ek[kp]))) < 1e-5
print(f'pole {kp+1}, E_k -/+ {d:.0e} Eh: max|R| = {np.abs(Rsum(P,Ek[kp]+d)).max():.3e}, change of S = {err(Sm,Sp):.1e}')
print(f'   K (11 12 22) at the pole, ODE = {tri(K_ode(Ek[kp]))}')

# Channel 2 closed
Rc = Rsum(P, Ec); K1 = K_from_R(Rc, Ec, a, b0); K1o = K_ode(Ec)
assert err(Smat(K1), Smat(K1o)) < 1e-6
assert err(Smat(K_from_R(Rsum(Pb, Ec), Ec, a, b1)), Smat(K1o)) < 1e-6
f, g, ft, gt = free(Ec, a, b0, 1)
Kbad = -(f - Rc[0, 0] * ft) / (g - Rc[0, 0] * gt)
assert err(Smat(Kbad.reshape(1, 1)), Smat(K1o)) > 1e-5
lam = Lam(Ec, a, b0)
print(f'E = {Ec} Eh = {Ec*EV:.3f} eV; k1 = {np.sqrt(2*Ec):.6f}, kappa2 = {np.sqrt(2*(eps[1]-Ec)):.6f} 1/a0')
print(f'R (11 12 22) = {tri(Rc)}; Lambda = {lam:.6f}')
print(f'R_eff = {Rc[0,0]+Rc[0,1]**2/(1/lam-Rc[1,1]):.6f}')
print(f'f, g, Df, Dg = {row([f,g,ft,gt])} a0^1/2')
print(f'K: R-matrix {K1[0,0]:.6f}, ODE {K1o[0,0]:.6f}, R11 alone {Kbad[0]:.6f}')
print(f'phase shift (mod pi) = {np.arctan(K1[0,0]):.6f} rad')
print('ALL CHECKS PASSED')
```

Running it gives:

```
l = 0,1; thresholds = 0.0 0.5 Eh; r0 = 1.5 a0; a = 8.0 a0; basis/channel = 80
v11, v22, v12 = -1.0, -2.0, 0.5 Eh; |V22(a)| = 8.9e-13 Eh
1 Eh = 27.2114 eV; 1 a0 = 0.529177 angstrom
8 functions per channel: max asymmetry H = 7.1513 Eh, H+L = 1.0e-12 Eh
surface inequality, eta = 0.1 a0: max ratio = 0.9938
surface inequality, eta = 1.0 a0: max ratio = 0.9428
surface inequality, eta = 10.0 a0: max ratio = 0.5558
pole 1: E_k = -0.077946 Eh, gamma = 0.028095 -0.000080 Eh^1/2
pole 2: E_k = 0.052074 Eh, gamma = 0.150298 0.000065 Eh^1/2
pole 3: E_k = 0.335267 Eh, gamma = 0.134393 -0.000698 Eh^1/2
pole 4: E_k = 0.548709 Eh, gamma = 0.006423 0.130657 Eh^1/2
pole 5: E_k = 0.682743 Eh, gamma = 0.023524 -0.113950 Eh^1/2
pole 6: E_k = 0.792354 Eh, gamma = 0.127500 0.023976 Eh^1/2
pole 7: E_k = 0.992301 Eh, gamma = 0.013210 -0.128854 Eh^1/2
pole 8: E_k = 1.400130 Eh, gamma = 0.125544 0.025935 Eh^1/2
max|D chi|: lowest 40 states 3.4e-11, top state 1.1e+05 a0^-1/2
E = 0.8 Eh = 21.769 eV; k1, k2 = 1.264911 0.774597 1/a0
R11 R12 R22: pole sum -2.122233 -0.387588 -0.090083
R11 R12 R22: ODE      -2.122233 -0.387588 -0.090083
dR/dE (11 12 22) = 278.323575 52.069535 11.548891 1/Eh
termwise D u (11): 40 poles -7.6e-12, full basis 1.000000
tail after 40 poles (11 12 22) = 0.010247 -0.000003 0.009967; estimate = 0.010132 0.009885
error of R, basis of 20 per channel (all 40 poles) = 6.5e-08
free s wave: tan(ka)/ka = 0.082313, remainder after 1000 poles = 2.0264e-04
f = -0.569058 -1.147804, g = -0.683186 0.084612 a0^1/2
Df = -6.913353 0.540144, Dg = 5.758460 6.930011 a0^1/2
K11 K12 K21 K22: R-matrix 1.651485 -1.419734 -1.419734 6.020503
K11 K12 K21 K22: ODE      1.651485 -1.419734 -1.419734 6.020503
without k^-1/2: K12, K21 = -1.111002, -1.814259
K (11 12 22), 40 poles: 1.557614 -1.024365 4.344733; plus tail estimate: 1.650379 -1.415104 6.001005
eigenphases = 0.888439 1.416778 rad
|S11|^2 = 0.924539, |S12|^2 = 0.075461
sigma(1->2, L=0) = 0.14817 a0^2 = 0.04149 angstrom^2
b = 1 -2: poles 1-5 = -0.07905 0.02619 0.31704 0.57209 0.70624 Eh
   R = -0.713361 -0.135512 -0.045814; K = 1.651485 -1.419734 6.020503
a = 10.0 a0: poles 1-5 = -0.07693 0.02756 0.19935 0.48469 0.53434 Eh
   R = 0.164520 -0.195568 0.951550; K = 1.651485 -1.419734 6.020503
pole 5, E_k -/+ 1e-06 Eh: max|R| = 1.298e+04, change of S = 1.4e-05
   K (11 12 22) at the pole, ODE = 1.838968 -1.008874 2.924508
E = 0.4 Eh = 10.885 eV; k1 = 0.894427, kappa2 = 0.447214 1/a0
R (11 12 22) = -0.239567 0.003227 0.253395; Lambda = -3.796159
R_eff = -0.239587
f, g, Df, Dg = 0.809699 0.680015 4.865794 -5.793737 a0^1/2
K: R-matrix 2.789880, ODE 2.789880, R11 alone 2.790201
phase shift (mod pi) = 1.226624 rad
ALL CHECKS PASSED
```
